# Slater integrals over radial Gaussians: algebraic and arctangent cases: a numerical check

```python
"""Slater integrals R^k over radial Gaussians r^n exp(-a r^2).

Result under test, for M > k and N > k:
  R^k = Gamma(L)/2 * [J(N+k, M-k; p, q) + J(M+k, N-k; q, p)]
  J(B, g; p, q) = p^(-g/2) q^(-(B+1)/2)
                  * integral_0^phi0 sin^B(phi) cos^(g-1)(phi) dphi
  tan(phi0) = sqrt(q/p),  L = (M+N+1)/2
Electron 1 has density r^M exp(-p r^2), electron 2 r^N exp(-q r^2),
both including the volume factor r^2.  The result is algebraic in p, q
for even M+N and contains one arctangent for odd M+N.
Hartree atomic units are used.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto


def double_factorial(n):
    return math.prod(range(n, 0, -2))


def trig_integral(B, m, s, c):
    """Return (coefficient of the angle, algebraic remainder)."""
    if m % 2 == 1:
        h = (m - 1) // 2
        return 0.0, sum((-1)**j * math.comb(h, j) * s**(B + 2*j + 1)
                        / (B + 2*j + 1) for j in range(h + 1))
    if B % 2 == 1:
        b = (B - 1) // 2
        return 0.0, sum((-1)**j * math.comb(b, j)
                        * (1 - c**(m + 1 + 2*j)) / (m + 1 + 2*j)
                        for j in range(b + 1))
    coefficient = (double_factorial(B - 1) * double_factorial(m - 1)
                   / double_factorial(B + m))
    algebraic = 0.0
    for j in range(m // 2 + 1):
        n = B // 2 + j
        weight = double_factorial(2*n - 1) / double_factorial(2*n)
        series = sum(double_factorial(2*i - 2) / double_factorial(2*i - 1)
                     * s**(2*i - 1) for i in range(1, n + 1))
        algebraic -= (-1)**j * math.comb(m // 2, j) * weight * c * series
    return coefficient, algebraic


def J_parts(B, g, p, q):
    """Coefficient of arctan(sqrt(q/p)) in J, and the algebraic part."""
    s, c = math.sqrt(q / (p + q)), math.sqrt(p / (p + q))
    coefficient, algebraic = trig_integral(B, g - 1, s, c)
    scale = p**(-g / 2) * q**(-(B + 1) / 2)
    return scale * coefficient, scale * algebraic


def slater_closed(M, N, k, p, q):
    """Return first term, second term and total arctangent part."""
    assert M > k and N > k
    half_gamma = 0.5 * math.gamma((M + N + 1) / 2)
    c1, alg1 = J_parts(N + k, M - k, p, q)
    c2, alg2 = J_parts(M + k, N - k, q, p)
    arc1 = c1 * math.atan(math.sqrt(q / p))
    arc2 = c2 * math.atan(math.sqrt(p / q))
    return (half_gamma * (arc1 + alg1), half_gamma * (arc2 + alg2),
            half_gamma * (arc1 + arc2))


x_out, w_out = np.polynomial.legendre.leggauss(140)
x_in, w_in = np.polynomial.legendre.leggauss(80)
R_MAX = 9.0
r_large = 0.5 * R_MAX * (x_out + 1)[:, None]
w_large = 0.5 * R_MAX * w_out[:, None]
r_small = r_large * 0.5 * (x_in + 1)[None, :]
w_small = r_large * 0.5 * w_in[None, :]


def slater_quadrature(M, N, k, p, q):
    """Double integral of the definition, one triangle at a time."""
    total = 0.0
    for power1, power2, e1, e2 in ((M, N, p, q), (N, M, q, p)):
        density = (r_large**power1 * np.exp(-e1 * r_large**2)
                   * r_small**power2 * np.exp(-e2 * r_small**2))
        kernel = r_small**k / r_large**(k + 1)
        total += np.sum(w_large * w_small * density * kernel)
    return total


def arctan_coefficient_by_contour(B, L, p, q):
    """Arctangent coefficient of int t^B/(p+q t^2)^L dt from its pole."""
    pole = 1j * math.sqrt(p / q)
    theta = 2 * np.pi * np.arange(256) / 256
    offset = 0.5 * abs(pole) * np.exp(1j * theta)
    t = pole + offset
    values = t**B / (p + q * t**2)**L * offset
    return 2j * np.mean(values), np.max(np.abs(values))


# Closed form against quadrature, and the parity rule against residues.
worst = 0.0
number_even = number_odd = 0
for p_test, q_test in ((1.4, 0.9), (0.7, 2.3)):
    for k in range(5):
        for M in range(max(2, k + 1), 10):
            for N in range(max(2, k + 1), 10):
                first, second, arc = slater_closed(M, N, k, p_test, q_test)
                numeric = slater_quadrature(M, N, k, p_test, q_test)
                error = abs((first + second) / numeric - 1)
                worst = max(worst, error)
                assert error < 1e-8, (M, N, k, error)
                if (M + N) % 2 == 0:
                    number_even += 1
                    assert arc == 0.0
                    continue
                number_odd += 1
                L = (M + N + 1) // 2
                nonzero = 0
                for B, g, e1, e2 in ((N + k, M - k, p_test, q_test),
                                     (M + k, N - k, q_test, p_test)):
                    found, size = arctan_coefficient_by_contour(B, L, e1, e2)
                    expected = J_parts(B, g, e1, e2)[0]
                    assert abs(found - expected) < 1e-11 * size
                    nonzero += abs(found) > 1e-9 * size
                assert nonzero == 1

# Worked model exponents.
exponents = (1.0, 0.6, 0.4, 0.3)
p = exponents[0] + exponents[2]
q = exponents[1] + exponents[3]
phi0 = math.atan(math.sqrt(q / p))

# Short formulas against quadrature.
root_pi = math.sqrt(math.pi)
short_ssss = root_pi / (8 * p * q * math.sqrt(p + q))
short_arctan = phi0 / (8 * (p * q)**1.5) + 1 / (8 * p * q * (p + q))
short_k1 = 3 * root_pi / (16 * p * q * (p + q)**1.5)
assert math.isclose(short_ssss, slater_quadrature(2, 2, 0, p, q),
                    rel_tol=1e-10)
assert math.isclose(short_arctan, slater_quadrature(3, 2, 0, p, q),
                    rel_tol=1e-10)
assert math.isclose(short_k1, slater_quadrature(3, 3, 1, p, q),
                    rel_tol=1e-10)

# Outside M > k: inverse hyperbolic tangents for M = N = k = 2.
log_value = 0.0
for e1, e2 in ((p, q), (q, p)):
    s = math.sqrt(e2 / (e1 + e2))
    log_value += e2**-2.5 * (math.atanh(s) - s - s**3 / 3)
log_value *= 0.5 * math.gamma(2.5)
log_numeric = slater_quadrature(2, 2, 2, p, q)
assert math.isclose(log_value, log_numeric, rel_tol=1e-9)


def radial_norm(n, a):
    """Factor that normalizes r^n exp(-a r^2) with weight r^2."""
    return (0.5 * math.gamma(n + 1.5) * (2 * a)**(-n - 1.5))**-0.5


# Independent three-dimensional Gaussian integrals for s, p, d shells.
shell_exponents = (1.0, 0.6, 0.5)
molecule = gto.M(atom="Be 0 0 0", verbose=0,
                 basis={"Be": [[l, [a, 1.0]]
                               for l, a in enumerate(shell_exponents)]})
eri = molecule.intor("int2e_sph")


def shell_slater(la, lb, lc, ld, k):
    shells = (la, lb, lc, ld)
    norm = math.prod(radial_norm(l, shell_exponents[l]) for l in shells)
    first, second, _ = slater_closed(
        la + lc + 2, lb + ld + 2, k,
        shell_exponents[la] + shell_exponents[lc],
        shell_exponents[lb] + shell_exponents[ld])
    return norm * (first + second)


S, PZ, DZ2 = 0, 3, 6
comparisons = (
    ("(s s|s s)", eri[S, S, S, S], shell_slater(0, 0, 0, 0, 0)),
    ("(s pz|s pz)", eri[S, PZ, S, PZ], shell_slater(0, 0, 1, 1, 1) / 3),
    ("(s dz2|s dz2)", eri[S, DZ2, S, DZ2], shell_slater(0, 0, 2, 2, 2) / 5),
    ("(pz pz|pz pz)", eri[PZ, PZ, PZ, PZ],
     shell_slater(1, 1, 1, 1, 0) + 4 / 25 * shell_slater(1, 1, 1, 1, 2)),
)
for label, reference, value in comparisons:
    assert math.isclose(reference, value, rel_tol=1e-9), label

hartree_in_ev = physical_constants["Hartree energy in eV"][0]
print("exponents a_a, a_b, a_c, a_d (bohr^-2):", *exponents)
print(f"p = {p:.4f} bohr^-2, q = {q:.4f} bohr^-2")
print(f"phi0 = {phi0:.8f} rad")
print(f"sin phi0 = {math.sqrt(q/(p+q)):.8f} (no unit)")
print(f"cos phi0 = {math.sqrt(p/(p+q)):.8f} (no unit)")
print("raw values: a.u., unnormalized functions")
for powers, k in (((0, 0, 0, 0), 0), ((1, 0, 0, 0), 0),
                  ((1, 1, 0, 0), 0), ((0, 0, 1, 1), 1)):
    M = powers[0] + powers[2] + 2
    N = powers[1] + powers[3] + 2
    first, second, arc = slater_closed(M, N, k, p, q)
    total = first + second
    norm = math.prod(radial_norm(n, a) for n, a in zip(powers, exponents))
    energy = norm * total
    print(f"n_a,n_b,n_c,n_d = {powers}, k = {k}: M = {M}, N = {N},",
          f"L = {(M + N + 1) / 2}")
    print(f"  first term {first:.8f}, second term {second:.8f} a.u.")
    print(f"  arctangent part {arc:.8f}, algebraic {total-arc:.8f} a.u.")
    print(f"  total {total:.8f} a.u., quadrature",
          f"{slater_quadrature(M, N, k, p, q):.8f} a.u.")
    print(f"  product of norms {norm:.8f} a.u.")
    print(f"  normalized R^k = {energy:.8f} hartree",
          f"= {energy * hartree_in_ev:.5f} eV")
print(f"all n = 0, k = 2, logarithmic formula: {log_value:.8f} a.u.")
print(f"all n = 0, k = 2, quadrature: {log_numeric:.8f} a.u.")
print("s, p, d exponents of the shell test (bohr^-2):", *shell_exponents)
for label, reference, value in comparisons:
    print(f"{label}: 3D code {reference:.8f}, R^k {value:.8f} hartree")
print(f"cases with even M+N: {number_even}, odd M+N: {number_odd}")
print(f"largest relative error against quadrature: {worst:.1e}")
print("all assertions hold")
```

It prints:

```
exponents a_a, a_b, a_c, a_d (bohr^-2): 1.0 0.6 0.4 0.3
p = 1.4000 bohr^-2, q = 0.9000 bohr^-2
phi0 = 0.67582763 rad
sin phi0 = 0.62554324 (no unit)
cos phi0 = 0.78018950 (no unit)
raw values: a.u., unnormalized functions
n_a,n_b,n_c,n_d = (0, 0, 0, 0), k = 0: M = 2, N = 2, L = 2.5
  first term 0.04536962, second term 0.07057497 a.u.
  arctangent part 0.00000000, algebraic 0.11594459 a.u.
  total 0.11594459 a.u., quadrature 0.11594459 a.u.
  product of norms 5.66316831 a.u.
  normalized R^k = 0.65661372 hartree = 17.86737 eV
n_a,n_b,n_c,n_d = (1, 0, 0, 0), k = 0: M = 3, N = 2, L = 3.0
  first term 0.05035289, second term 0.05250998 a.u.
  arctangent part 0.05972967, algebraic 0.04313320 a.u.
  total 0.10286287 a.u., quadrature 0.10286287 a.u.
  product of norms 6.53926350 a.u.
  normalized R^k = 0.67264740 hartree = 18.30367 eV
n_a,n_b,n_c,n_d = (1, 1, 0, 0), k = 0: M = 3, N = 3, L = 3.5
  first term 0.04067933, second term 0.07039727 a.u.
  arctangent part 0.00000000, algebraic 0.11107660 a.u.
  total 0.11107660 a.u., quadrature 0.11107660 a.u.
  product of norms 5.84889508 a.u.
  normalized R^k = 0.64967541 hartree = 17.67857 eV
n_a,n_b,n_c,n_d = (0, 0, 1, 1), k = 1: M = 3, N = 3, L = 3.5
  first term 0.02958888, second term 0.04602715 a.u.
  arctangent part 0.00000000, algebraic 0.07561604 a.u.
  total 0.07561604 a.u., quadrature 0.07561604 a.u.
  product of norms 2.61570540 a.u.
  normalized R^k = 0.19778927 hartree = 5.38212 eV
all n = 0, k = 2, logarithmic formula: 0.05406072 a.u.
all n = 0, k = 2, quadrature: 0.05406072 a.u.
s, p, d exponents of the shell test (bohr^-2): 1.0 0.6 0.5
(s s|s s): 3D code 1.12837917, R^k 1.12837917 hartree
(s pz|s pz): 3D code 0.11451621, R^k 0.11451621 hartree
(s dz2|s dz2): 3D code 0.01819887, R^k 0.01819887 hartree
(pz pz|pz pz): 3D code 0.71379831, R^k 0.71379831 hartree
cases with even M+N: 240, odd M+N: 236
largest relative error against quadrature: 1.9e-11
all assertions hold
```
